# Optimum frequency for the central EPR line of Gd³⁺ or Mn²⁺: a program that tests the result

```python
"""Central EPR line of a half-integer spin: optimum microwave frequency.

Result under test: for H = omega*Sz + D*(n.S)^2 with random axis n and
omega >> |D|, the
-1/2 <-> +1/2 line has the standard deviation
    w^2 = w0^2 + (A/omega)^2 + (s*omega)^2,
    A = kappa*D^2*sqrt(1472/1575),  kappa = (S(S+1)-3/4)/4,
and is narrowest at omega_opt = sqrt(A/s).
omega: Zeeman quantum g*muB*B; D: axial zero-field splitting;
s: relative standard deviation of g; w0: field-independent width;
u: cosine of the angle between n and the field. Energies are in eV.
Field-sweep widths are expressed as g*muB*(width in B).
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import minimize_scalar


def spin_matrices(S):
    m = S - np.arange(int(round(2 * S)) + 1)
    raising = np.diag(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), (raising + raising.T) / 2, raising


def hamiltonian(zeeman, u, D, S):
    Sz, Sx, _ = spin_matrices(S)
    zeeman, u, D = np.broadcast_arrays(zeeman, u, D)
    z, c, d = (a[..., None, None] for a in (zeeman, u, D))
    axis_spin = c * Sz + np.sqrt(1 - c**2) * Sx
    return z * Sz + d * (axis_spin @ axis_spin)


def transition(zeeman, u, D, S, m_lower=-0.5):
    levels = np.linalg.eigvalsh(hamiltonian(zeeman, u, D, S))
    k = int(round(m_lower + S))
    return levels[..., k + 1] - levels[..., k]


def resonance(quantum, u, D, S, iterations=8):
    """Zeeman energy at which the central transition equals the quantum."""
    quantum, u = np.broadcast_arrays(quantum, u)
    z = quantum.astype(float).copy()
    for _ in range(iterations):
        z = z - (transition(z, u, D, S) - quantum)
    return z


def mean_std(values, weights):
    mean = np.sum(weights * values)
    return mean, np.sqrt(np.sum(weights * (values - mean)**2))


def kappa(S):
    return (S * (S + 1) - 0.75) / 4


def angular(u):
    return (1 - u**2) * (1 - 9 * u**2)


nodes, wu = np.polynomial.legendre.leggauss(24)
u_gl, wu = (nodes + 1) / 2, wu / 2
xh, wh = np.polynomial.hermite_e.hermegauss(7)
wh = wh / wh.sum()
SPREAD = np.sqrt(1472 / 1575)


def coefficient_A(D, S):
    return kappa(S) * D**2 * SPREAD


def exact_width(omega, D, S, s, w0):
    """Width from solved resonance fields, averaged over u, g and w0."""
    target = omega + w0 * xh[:, None]
    z = resonance(target, u_gl[None, :], D, S)
    field = z[:, :, None] / (1 + s * xh[None, None, :])
    weights = wh[:, None, None] * wu[None, :, None] * wh[None, None, :]
    return mean_std(field, weights)[1]


# Angular law and absence of odd orders, from exact diagonalization
for S in (1.5, 2.5, 3.5):
    scaled = (transition(2000.0, u_gl, 1.0, S) - 2000.0) * 2000.0
    assert np.max(abs(scaled - kappa(S) * angular(u_gl))) < 5e-3


def remainder(z, S=3.5):
    shift = transition(z, u_gl, 1.0, S) - z
    return np.max(abs(shift - kappa(S) * angular(u_gl) / z))


remainder_ratio = remainder(400.0) / remainder(800.0)
assert abs(remainder_ratio - 8) < 0.2

# Powder moments: symbolic integrals, then exact spectra
x = sp.symbols("x")
f_sym = (1 - x**2) * (1 - 9 * x**2)
mean_sym = sp.integrate(sp.expand(f_sym), (x, 0, 1))
square_sym = sp.integrate(sp.expand(f_sym**2), (x, 0, 1))
var_sym = square_sym - mean_sym**2
assert mean_sym == sp.Rational(-8, 15)
assert square_sym == sp.Rational(128, 105)
assert var_sym == sp.Rational(1472, 1575)
shift = transition(1000.0, u_gl, 1.0, 3.5) - 1000.0
mean_exact, std_exact = mean_std(shift, wu)
assert abs(mean_exact * 1000 / kappa(3.5) + 8 / 15) < 5e-3
assert abs(std_exact * 1000 / coefficient_A(1.0, 3.5) - 1) < 5e-3
dense = transition(1000.0, np.linspace(0, 1, 2001), 1.0, 3.5) - 1000.0
edge_low, edge_high = dense.min() * 1000 / 3.75, dense.max() * 1000 / 3.75
assert abs(edge_low + 16 / 9) < 1e-2 and abs(edge_high - 1) < 1e-2

# The neighbouring line keeps a first-order width however strong the field
satellite = [mean_std(transition(z, u_gl, 1.0, 3.5, 0.5) - z, wu)[1]
             for z in (2000.0, 8000.0)]
assert all(abs(v * np.sqrt(5) / 2 - 1) < 0.02 for v in satellite)


# Central-line intensity has no correction linear in D/omega
def intensity_deviation(z, S=3.5):
    _, vec = np.linalg.eigh(hamiltonian(z, u_gl, 1.0, S))
    raising = spin_matrices(S)[2]
    k = int(S - 0.5)
    low, high = vec[..., k], vec[..., k + 1]
    up = np.einsum("ni,ij,nj->n", high, raising, low)
    down = np.einsum("ni,ij,nj->n", high, raising.T, low)
    return np.max(abs((up**2 + down**2) / (S * (S + 1) + 0.25) - 1))


intensity_ratio = intensity_deviation(400.0) / intensity_deviation(800.0)
assert abs(intensity_ratio - 4) < 0.1

# Worked example with round model parameters
S, D, g, s, w0 = 3.5, 5e-6, 2.0, 1e-4, 5e-8
A = coefficient_A(D, S)
omega_opt = np.sqrt(A / s)
w_min = np.sqrt(w0**2 + 2 * A * s)


def numerical_optimum(spin, residual):
    guess = np.sqrt(coefficient_A(D, spin) / s)
    found = minimize_scalar(
        lambda q: exact_width(np.exp(q) * D, D, spin, s, residual) / D,
        bounds=(np.log(guess / D / 3), np.log(guess / D * 3)),
        method="bounded", options={"xatol": 1e-5})
    return np.exp(found.x) * D, found.fun * D


omega_num, w_num = numerical_optimum(S, w0)
omega_num_bare, w_num_bare = numerical_optimum(S, 0.0)
omega_num_52, w_num_52 = numerical_optimum(2.5, w0)
omega_opt_52 = np.sqrt(coefficient_A(D, 2.5) / s)
assert abs(omega_num / omega_opt - 1) < 0.01
assert abs(w_num / w_min - 1) < 0.01
assert abs(omega_num_bare / omega_num - 1) < 0.002
assert abs(omega_num_52 / omega_opt_52 - 1) < 0.01

table = []
for omega in (1e-4, 2e-4, 5e-4, 1e-3, 2e-3, 5e-3):
    total = np.sqrt(w0**2 + (A / omega)**2 + (s * omega)**2)
    exact = exact_width(omega, D, S, s, w0)
    half = exact_width(omega, D, 0.5, s, 0.0)
    assert abs(half / (s * omega) - 1) < 1e-3
    if omega >= 5e-4:
        assert abs(exact / total - 1) < 0.02
    table.append((omega, A / omega, s * omega, total, exact))

# Gaussian distribution of D, by exact diagonalization at fixed field
rel_D = 0.3
D2 = D**2 * (1 + rel_D**2)
D4 = D**4 * (1 + 6 * rel_D**2 + 3 * rel_D**4)
A_dist = kappa(S) * np.sqrt(128 * D4 / 105 - 64 * D2**2 / 225)
D_nodes = D * (1 + rel_D * xh[:, None])
shifts = transition(omega_opt, u_gl[None, :], D_nodes, S) - omega_opt
std_dist = mean_std(shifts, wh[:, None] * wu[None, :])[1]
assert abs(std_dist * omega_opt / A_dist - 1) < 0.01
omega_opt_dist = np.sqrt(A_dist / s)

# Full width between the outermost half-height points, for a single D and
# no residual width: same scaling, its own coefficient. The optimum is the
# best point of a frequency grid, so its last printed digit is uncertain.
u_mid = (np.arange(300) + 0.5) / 300


def half_height_width(omega, D_value, s_value):
    sigma = s_value * omega
    offset = (resonance(omega, u_mid, D_value, S, 5) - omega) / sigma
    grid = np.linspace(offset.min() - 5, offset.max() + 5, 1001)
    line = np.exp(-(grid[:, None] - offset)**2 / 2).sum(axis=1)
    line = line / line.max() - 0.5
    inside = np.flatnonzero(line > 0)
    a, b = inside[0], inside[-1]
    step = grid[1] - grid[0]
    left = grid[a] - step * line[a] / (line[a] - line[a - 1])
    right = grid[b] + step * line[b] / (line[b] - line[b + 1])
    return (right - left) * sigma


ratios = np.geomspace(0.6, 2.0, 61)
half_height = []
for D_value, s_value in ((D, s), (2 * D, s / 4)):
    center = np.sqrt(coefficient_A(D_value, S) / s_value)
    widths = [half_height_width(r * center, D_value, s_value) for r in ratios]
    best = int(np.argmin(widths))
    assert 0 < best < len(ratios) - 1
    half_height.append((ratios[best], widths[best]))
assert abs(half_height[0][0] / half_height[1][0] - 1) < 0.05

# Conversions and output
planck = constants.h / constants.e
muB = constants.physical_constants["Bohr magneton"][0] / constants.e
print(f"spin S = {S}, kappa = {kappa(S):.2f}; S = 2.5, kappa = {kappa(2.5):.2f}")
print(f"D = {D:.2e} eV")
print(f"g = {g:.1f}, relative g spread s = {s:.1e}")
print(f"field-independent width w0 = {w0:.2e} eV")
print(f"angular function: mean {mean_sym}, variance {var_sym}")
print(f"angular standard deviation = {SPREAD:.4f}")
print(f"exact pattern edges / (kappa D^2/omega) = {edge_low:.4f}, {edge_high:.4f}")
print(f"remainder ratio on doubling omega = {remainder_ratio:.3f}")
print(f"intensity-deviation ratio on doubling omega = {intensity_ratio:.3f}")
print(f"satellite width 1/2->3/2 at omega/D=2000, 8000: "
      f"{satellite[0]:.4f}, {satellite[1]:.4f} D")
print(f"first-order satellite width = {2 * D / np.sqrt(5):.3e} eV")
print(f"A = {A:.4e} eV^2")
print("omega, D part, g part, total formula, total exact (all eV)")
for row in table:
    print("  " + "  ".join(f"{value:.3e}" for value in row))
print(f"optimum omega, formula = {omega_opt:.4e} eV")
print(f"optimum omega, exact numerical = {omega_num:.4e} eV")
print(f"optimum omega, exact numerical with w0=0 = {omega_num_bare:.4e} eV")
print(f"each contribution at optimum = {s * omega_opt:.4e} eV")
print(f"minimum width, formula = {w_min:.4e} eV")
print(f"minimum width, exact numerical = {w_num:.4e} eV")
print(f"minimum width with w0=0, exact numerical = {w_num_bare:.4e} eV")
print(f"optimum frequency = {omega_opt / planck / 1e9:.1f} GHz")
print(f"optimum field = {omega_opt / (g * muB):.3f} T")
print(f"minimum width in field = {w_min / (g * muB) * 1e3:.3f} mT")
print(f"S=5/2 optimum, formula = {omega_opt_52:.4e} eV")
print(f"S=5/2 optimum, exact numerical = {omega_num_52:.4e} eV")
print(f"S=5/2 minimum width, exact numerical = {w_num_52:.4e} eV")
print(f"relative spread of D = {rel_D:.2f}: A = {A_dist:.4e} eV^2")
print(f"optimum omega with spread of D = {omega_opt_dist:.4e} eV")
print(f"half-height grid optimum / omega_opt, case 1 = {half_height[0][0]:.2f}")
print(f"half-height grid optimum / omega_opt, case 2 (2D, s/4) = {half_height[1][0]:.2f}")
print(f"smallest full width at half height, case 1, w0=0 = {half_height[0][1]:.3e} eV")
print("success")
```

Printed output:

```
spin S = 3.5, kappa = 3.75; S = 2.5, kappa = 2.00
D = 5.00e-06 eV
g = 2.0, relative g spread s = 1.0e-04
field-independent width w0 = 5.00e-08 eV
angular function: mean -8/15, variance 1472/1575
angular standard deviation = 0.9667
exact pattern edges / (kappa D^2/omega) = -1.7778, 1.0000
remainder ratio on doubling omega = 8.000
intensity-deviation ratio on doubling omega = 4.000
satellite width 1/2->3/2 at omega/D=2000, 8000: 0.8935, 0.8942 D
first-order satellite width = 4.472e-06 eV
A = 9.0633e-11 eV^2
omega, D part, g part, total formula, total exact (all eV)
  1.000e-04  9.063e-07  1.000e-08  9.078e-07  9.004e-07
  2.000e-04  4.532e-07  2.000e-08  4.564e-07  4.554e-07
  5.000e-04  1.813e-07  5.000e-08  1.946e-07  1.945e-07
  1.000e-03  9.063e-08  1.000e-07  1.439e-07  1.439e-07
  2.000e-03  4.532e-08  2.000e-07  2.111e-07  2.111e-07
  5.000e-03  1.813e-08  5.000e-07  5.028e-07  5.028e-07
optimum omega, formula = 9.5201e-04 eV
optimum omega, exact numerical = 9.5192e-04 eV
optimum omega, exact numerical with w0=0 = 9.5193e-04 eV
each contribution at optimum = 9.5201e-08 eV
minimum width, formula = 1.4362e-07 eV
minimum width, exact numerical = 1.4362e-07 eV
minimum width with w0=0, exact numerical = 1.3463e-07 eV
optimum frequency = 230.2 GHz
optimum field = 8.223 T
minimum width in field = 1.241 mT
S=5/2 optimum, formula = 6.9525e-04 eV
S=5/2 optimum, exact numerical = 6.9517e-04 eV
S=5/2 minimum width, exact numerical = 1.1030e-07 eV
relative spread of D = 0.30: A = 1.1743e-10 eV^2
optimum omega with spread of D = 1.0837e-03 eV
half-height grid optimum / omega_opt, case 1 = 1.16
half-height grid optimum / omega_opt, case 2 (2D, s/4) = 1.16
smallest full width at half height, case 1, w0=0 = 3.413e-07 eV
success
```
